\section*{Space-charge-limited current with free flight, drift and friction}

\section{Problem}

Two large parallel electrodes are a distance $L$ apart. The cathode at $x=0$ can supply any number of electrons, all released at rest, and the anode at $x=L$ is held at potential $V$ above the cathode. The charge in transit weakens the field at the cathode and so limits the current.

\begin{enumerate}
\item Find the limiting current density when the electrons cross without collisions.
\item Find it when collisions are so frequent that the velocity is proportional to the local force, with constant mobility $\mu$.
\item Take collisions into account through a constant friction time $\tau$. Find the current for any $\tau$, and determine when each of the first two results holds.
\item Evaluate the currents for $V=1$ V and $L=10^5$ \AA, for a vacuum gap and for a medium with relative permittivity $\kappa=10$, mass $m=1$ (the free-electron mass) and $\tau=1000$ fs.
\end{enumerate}

The flow is steady, one-dimensional, classical and non-relativistic. Thermal spread, diffusion, traps, background charge and magnetic fields are left out. The algebra uses atomic units, in which the elementary charge is 1 and the permittivity is $\varepsilon=\kappa/4\pi$. The potential $\phi$ is measured from the cathode, so an electron that has lost no energy to collisions has kinetic energy $\phi$, and 1 V corresponds to 1 eV. The force towards the anode is $F=\phi'$, where a prime on a function of position means $d/dx$. Both the electron number density $n$ and the magnitude $J$ of the current density are counted positive. With these signs,
\begin{equation}
J=nv,\qquad \varepsilon\phi''=n=\frac{J}{v}. \label{poisson}
\end{equation}
Continuity makes $J$ independent of $x$.

\section{First estimate by scaling}

The current is the charge in transit per unit area, $Q$, divided by the transit time $T$. By Gauss's law $Q$ is $\varepsilon$ times the difference between the anode and cathode fields. If the cathode field is small and the anode field is of order $V/L$, then $Q\sim\varepsilon V/L$ for either kind of motion.

The transit times differ. In free flight the speed is of order $\sqrt{V/m}$, so $T\sim L\sqrt{m/V}$. In drift it is of order $\mu V/L$, so $T\sim L^2/(\mu V)$. Hence
\begin{equation}
J_{\rm free}\sim\frac{\varepsilon V^{3/2}}{\sqrt m\,L^2},\qquad
J_{\rm drift}\sim\frac{\varepsilon\mu V^2}{L^3}. \label{scaling}
\end{equation}

For the numbers, $V=0.036749$, $L=188972.6$ and $\tau=41341.4$ in atomic units, and $\mu=\tau/m=\tau$. One atomic unit of current density is $1/(0.529177^2\times0.0241888\times10^{-15})=1.476\times10^{17}$ electrons per \AA$^2$ per second. With prefactors set to one, \eqref{scaling} gives $2.3\times10^3$ $e/(\text{\AA}^2\,\text{s})$ for the vacuum gap and $0.97\times10^3$ $e/(\text{\AA}^2\,\text{s})$ for the medium. The two estimates, taken with the same $\varepsilon$ and $m$, are equal when $L=\tau\sqrt{V/m}$, which is about 4200 \AA.

\section{Exact solution}

\subsection{Free flight}

Energy conservation gives $v=\sqrt{2\phi/m}$. Poisson's equation \eqref{poisson} becomes
\begin{equation}
\varepsilon\phi''=J\sqrt{\frac m2}\,\phi^{-1/2}.
\end{equation}
Multiply by $\phi'$. The left side is then the derivative of $\varepsilon\phi'^2/2$ and the right side that of $2J\sqrt{m/2}\,\sqrt\phi$. Integrating from the cathode, where $\phi=0$ and $\phi'=F_0$, gives
\begin{equation}
\phi'^2=F_0^2+\frac{4J}{\varepsilon}\sqrt{\frac m2}\,\sqrt\phi. \label{first}
\end{equation}

The cathode field $F_0$ is set by the supply. If $F_0<0$, electrons at rest cannot leave. If $F_0>0$, further electrons are pulled out, and their charge lowers $F_0$. A steady state with unlimited supply therefore has $F_0=0$. It also carries the largest current, as the gap length shows:
\begin{equation}
L=\int_0^V\frac{d\phi}{\sqrt{F_0^2+(4J/\varepsilon)\sqrt{m/2}\,\sqrt\phi}}.
\end{equation}
The integrand falls when either $F_0$ or $J$ rises, so at fixed $V$ and $L$ a larger $F_0$ requires a smaller $J$. Cathode fields of $0.3\,V/L$ and $0.6\,V/L$ reduce the current to 0.879 and 0.584 of its limit.

With $F_0=0$, take the positive root of \eqref{first} and separate the variables:
\begin{equation}
\phi^{-1/4}\,d\phi=K\,dx,\qquad K^2=\frac{4J}{\varepsilon}\sqrt{\frac m2}
\quad\Rightarrow\quad \frac43\phi^{3/4}=Kx. \label{separate}
\end{equation}
At the anode $\tfrac{16}{9}V^{3/2}=K^2L^2$. Solving for $J$ gives the Child--Langmuir law,
\begin{equation}
J_{\rm CL}=\frac{4\sqrt2}{9}\,\frac{\varepsilon V^{3/2}}{\sqrt m\,L^2},\qquad
\phi=V\left(\frac xL\right)^{4/3}. \label{cl}
\end{equation}

The anode field is $4V/3L$, so $Q=4\varepsilon V/3L$. The speed is $v=v_L(x/L)^{2/3}$ with $v_L=\sqrt{2V/m}$, hence
\begin{equation}
T=\int_0^L\frac{dx}{v}=\frac{L^{2/3}}{v_L}\int_0^Lx^{-2/3}dx=\frac{3L}{v_L}.
\end{equation}
The density $J/v$ diverges at the cathode as $x^{-2/3}$, but its integral is finite. The divergence comes from releasing every electron exactly at rest.

\subsection{Drift}

Now $v=\mu F$, and \eqref{poisson} reads $\varepsilon F'=J/(\mu F)$. Multiplying by $F/\varepsilon$ and integrating,
\begin{equation}
FF'=\frac{J}{\varepsilon\mu}\quad\Rightarrow\quad F^2=F_0^2+\frac{2Jx}{\varepsilon\mu}.
\end{equation}
At fixed $V=\int_0^LF\,dx$ a larger $F_0$ again means a smaller $J$, and unlimited supply again selects $F_0=0$. Then
\begin{equation}
V=\sqrt{\frac{2J}{\varepsilon\mu}}\int_0^L\sqrt x\,dx=\frac23\sqrt{\frac{2J}{\varepsilon\mu}}\,L^{3/2}.
\end{equation}
Squaring gives $V^2=8JL^3/(9\varepsilon\mu)$, which is the Mott--Gurney law,
\begin{equation}
J_{\rm MG}=\frac98\,\frac{\varepsilon\mu V^2}{L^3},\qquad
\phi=V\left(\frac xL\right)^{3/2}. \label{mg}
\end{equation}
The force is $F=(3V/2L)\sqrt{x/L}$, so $Q=3\varepsilon V/2L$ and
\begin{equation}
T=\int_0^L\frac{dx}{\mu F}=\frac{2L}{3\mu V}\int_0^L\sqrt{\frac Lx}\,dx=\frac{4L^2}{3\mu V}.
\end{equation}

\subsection{Any friction time}

Let $m\,dv/dt=F-mv/\tau$. A constant force then gives the final velocity $\tau F/m$, so $\mu=\tau/m$. Follow one electron that leaves at $t=0$. The force it feels changes at the rate
\begin{equation}
\frac{dF}{dt}=vF'=v\,\frac{J}{\varepsilon v}=\frac J\varepsilon
\quad\Rightarrow\quad F=\frac{Jt}{\varepsilon},
\end{equation}
where $F_0=0$ has been used. The unknown speed has cancelled, which makes the problem linear. With $a=J/(\varepsilon m)$,
\begin{equation}
\frac{dv}{dt}+\frac v\tau=at
\quad\Rightarrow\quad \frac{d}{dt}\left(ve^{t/\tau}\right)=at\,e^{t/\tau}.
\end{equation}
Integration by parts gives $\int_0^tt'e^{t'/\tau}dt'=\tau te^{t/\tau}-\tau^2(e^{t/\tau}-1)$. Since $v(0)=0$, and with $u=t/\tau$,
\begin{equation}
v=a\tau^2\left(u-1+e^{-u}\right). \label{speed}
\end{equation}
Let $s=T/\tau$. Integrating $v\,dt$ and $F\,dx=Fv\,dt$ over the transit gives
\begin{align}
L&=a\tau^3f(s), & f&=\frac{s^2}{2}-s+1-e^{-s}, \label{length}\\
V&=ma^2\tau^4g(s), & g&=\frac{s^3}{3}-\frac{s^2}{2}+1-(1+s)e^{-s}. \label{voltage}
\end{align}
The last terms of $g$ come from $\int_0^sue^{-u}du=1-(1+s)e^{-s}$. Eliminating $a$,
\begin{equation}
\frac{V\tau^2}{mL^2}=\frac{g(s)}{f(s)^2},\qquad J=\varepsilon ma=\frac{\varepsilon mL}{\tau^3f(s)}. \label{exact}
\end{equation}
The first relation fixes $s$, and the second then gives the current.

There is one solution $s$ for each set $V,L,m,\tau$. Here $f'$ and $g'$ are derivatives with respect to $s$, and \eqref{voltage} gives $g'=sf'$. Therefore
\begin{equation}
\frac{d}{ds}\ln\frac{g}{f^2}=\frac{sf'}{g}-\frac{2f'}{f}=-\frac{f'\,(2g-sf)}{fg}.
\end{equation}
Here $f'=s-1+e^{-s}>0$ for $s>0$. The function $h=2g-sf$ has $h'=sf'-f$ and $h''=sf''=s(1-e^{-s})>0$, with $h(0)=h'(0)=0$, so $h>0$. The ratio $g/f^2$ thus falls steadily, from infinity at $s\to0$ to zero at $s\to\infty$.

\subsection{Two limits and two bounds}

Inserting \eqref{length} and \eqref{voltage} into the two laws gives
\begin{equation}
\frac{J}{J_{\rm CL}}=\frac{9f^2}{4\sqrt2\,g^{3/2}},\qquad
\frac{J}{J_{\rm MG}}=\frac{8f^3}{9g^2}.
\end{equation}
For a transit short compared with $\tau$, expanding the exponentials gives $f\simeq\frac{s^3}{6}(1-\frac s4)$ and $g\simeq\frac{s^4}{8}(1-\frac{4s}{15})$. The leading factors cancel, and the corrections combine as $-\frac s2+\frac32\cdot\frac{4s}{15}$:
\begin{equation}
\frac{J}{J_{\rm CL}}\simeq1-\frac{s}{10}\qquad(s\ll1). \label{small}
\end{equation}
For a long transit, $f\simeq\frac{s^2}{2}(1-\frac2s)$ and $g\simeq\frac{s^3}{3}(1-\frac{3}{2s})$. The corrections are now $-\frac6s+\frac3s$:
\begin{equation}
\frac{J}{J_{\rm MG}}\simeq1-\frac3s\qquad(s\gg1). \label{large}
\end{equation}

At finite $\tau$ the current lies below both laws. Friction removes energy, so $mv^2/2<\phi$ and $\varepsilon\phi''=J/v>J\sqrt{m/2}\,\phi^{-1/2}$. The integrations that led to \eqref{cl} now give $\tfrac43V^{3/4}>KL$, that is, $J<J_{\rm CL}$. By \eqref{speed} the electron is still accelerating, so $v<\mu F$ and $FF'=JF/(\varepsilon v)>J/(\varepsilon\mu)$. The integrations of the drift case then give $J<J_{\rm MG}$.

The two laws cross when \eqref{cl} equals \eqref{mg} with $\mu=\tau/m$:
\begin{equation}
\frac{\tau}{L}\sqrt{\frac Vm}=\frac{4\sqrt2}{9}\cdot\frac89=\frac{32\sqrt2}{81}=0.5587. \label{cross}
\end{equation}

The choice $F_0=0$ was tested by a time-dependent calculation with moving charge sheets, in units where $V=L=m=\varepsilon=1$. The gap started empty, and a sheet of charge 0.005 was released whenever the cathode field reached half that value. Averaged over the second half of the run, the current was 0.9997 of \eqref{cl} without friction and 1.0004 of \eqref{exact} for $\tau=0.5$. These ratios move by up to 0.4\% with the sheet charge, the time step and the way of averaging, so the agreement is to a few tenths of a percent.

\subsection{Numbers}

In the vacuum gap the anode speed is $v_L=5.931$ \AA/fs, so $T=3\times10^5/5.931=5.058\times10^4$ fs. The charge in transit is $Q=7.368\times10^{-8}$ $e/\text{\AA}^2$. Therefore
\begin{equation}
J_{\rm CL}=\frac{7.368\times10^{-8}}{5.058\times10^{-11}\,\text{s}}\,\frac{e}{\text{\AA}^2}
=1.457\times10^3\,\frac{e}{\text{\AA}^2\,\text{s}}=2.33\ \text{A/cm}^2.
\end{equation}
In the medium $\mu=1.759\times10^4$ \AA$^2$/(V\,fs), so $T=4\times10^{10}/(3\times1.759\times10^4)=7.58\times10^5$ fs. With $Q=8.290\times10^{-7}$ $e/\text{\AA}^2$,
\begin{equation}
J_{\rm MG}=\frac{8.290\times10^{-7}}{7.581\times10^{-10}\,\text{s}}\,\frac{e}{\text{\AA}^2}
=1.09\times10^3\,\frac{e}{\text{\AA}^2\,\text{s}}=1.75\ \text{A/cm}^2.
\end{equation}
The currents are similar because of the chosen $\kappa$. The medium holds about eleven times more charge, and its electrons take fifteen times longer to cross. At equal $\kappa$ the drift current would be 0.075 of the free-flight current.

The friction solution for this medium has $s=760.6$ and $J/J_{\rm MG}=0.996$, in agreement with \eqref{large}. At fixed $V$, $\kappa$, $m$ and $\tau$, shorter gaps give the following values, where $p=d\ln J/d\ln V$ and $E_L$ is the kinetic energy at the anode.

\begin{center}
\begin{tabular}{rrrrrr}
$L$ (\AA) & $T/\tau$ & $J/J_{\rm CL}$ & $J/J_{\rm MG}$ & $p$ & $E_L$ (eV)\\
$10^3$ & 0.537 & 0.950 & 0.127 & 1.53 & 0.815\\
$10^4$ & 9.69 & 0.564 & 0.752 & 1.79 & 0.147\\
$10^5$ & 760.6 & 0.075 & 0.996 & 2.00 & 0.0020
\end{tabular}
\end{center}

The shortest gap is nearly a Child--Langmuir diode, although friction already takes 0.185 eV of the available 1 eV. At $10^4$ \AA\ neither law is good, and the first correction \eqref{large} would give 0.69 instead of 0.752.

The length exponent follows from $p$. By \eqref{exact}, $J/J_{\rm CL}$ depends on $V$ and $L$ through $W=V\tau^2/(mL^2)$ alone. If its logarithmic slope in $W$ is $q$, then $p=\frac32+q$, and $J$ varies locally as $L^{-(2+2q)}=L^{-(2p-1)}$. This gives $L^{-2}$ and $L^{-3}$ in the two limits and about $L^{-2.6}$ at $10^4$ \AA. An intermediate $p$ caused by the crossover must satisfy this relation, but the relation alone does not prove the cause: an ohmic current, proportional to $V/L$, has $p=1$ and satisfies it too.

\section{Comparison of estimate and solution}

The scaling argument gives the powers correctly. Doubling $V$ multiplies the current by 2.83 in free flight and by 4 in drift, while doubling $L$ divides it by 4 and by 8. The stored charge scales alike in both cases, so the contrast comes from the transit time.

The prefactors can be read in the same way. In free flight the charge is $4/3$ and the time $3/\sqrt2$ of their estimates, and the quotient is $4\sqrt2/9=0.63$. In drift the factors are $3/2$ and $4/3$, with quotient $9/8$. The estimate was therefore 59\% above the exact vacuum current and 11\% below the drift-law current. These errors have opposite signs, so the estimated ratio of medium to vacuum current was 0.42, against the exact 0.75. They also shift the crossing from 4200 \AA\ to 7506 \AA. At that gap the current is 0.653 of either law, so the crossing marks the middle of a broad transition.

\section{Real devices}

The medium has a mobility like that of a good crystalline semiconductor, though with a heavier mass. The crossing gap scales as $\tau/\sqrt m=\mu\sqrt m$. At 1 V it is about 3000 \AA\ for silicon-like values ($m=0.26$, $\mu=1.4\times10^4$ \AA$^2$/(V\,fs)) and about 9400 \AA\ for GaAs-like values ($m=0.067$, $\mu=8.5\times10^4$ \AA$^2$/(V\,fs)). Disordered solids typically have mobilities below 10 \AA$^2$/(V\,fs), and their currents are lower in proportion. Three assumptions deserve attention.

\textbf{Traps and background carriers.} If a fixed fraction $\theta$ of the injected charge is mobile, the drifting density is $\theta n$. Then $\mu$ is replaced by $\theta\mu$, and the current falls by the factor $\theta$, which can be many powers of ten. A uniform, neutralized density $n_0$ of mobile carriers carries an ohmic current $n_0\mu V/L$. This equals $J_{\rm MG}$ at $n_0=9\varepsilon V/(8L^2)=\frac34Q/L$, here $6\times10^{-12}$ \AA$^{-3}$. Doped semiconductors usually contain far more, so the example needs an unusually pure layer.

\textbf{Constant friction.} In many semiconductors the drift speed saturates near $v_s\approx1$ \AA/fs. The $10^5$ \AA\ gap stays below this, since its anode speed is $5.93\sqrt{0.00197}=0.26$ \AA/fs. If the mobility falls gradually on the way to saturation, its current is still somewhat lower: by 11.5\% of $J_{\rm MG}$ for $v=\mu F/(1+\mu F/v_s)$, but by only 1\% for the sharper form $v=\mu F/\sqrt{1+(\mu F/v_s)^2}$. The $10^4$ \AA\ gap reaches 2.3 \AA/fs, already above $v_s$. Local drift with these two forms gives 0.45 and 0.61 of $J_{\rm MG}$ there, against the tabulated 0.752. The $10^3$ \AA\ gap reaches 5.4 \AA/fs. If $v\le v_s$ everywhere, then $\phi''\ge J/(\varepsilon v_s)$, and two integrations give $J\le2\varepsilon v_sV/L^2$. This is $4.5\,v_s/v_L=0.76$ of $J_{\rm CL}$, so under this cap the tabulated current would drop by at least 20\%. Saturation is a steady-state property, however, and electrons crossing a short gap can exceed $v_s$ for a time, which weakens the reduction. At the 0.8 eV reached in the shortest gap, a real semiconductor also no longer has a constant mass or a constant $\tau$.

\textbf{Cold emission and ideal electrodes.} At 300 K the thermal energy is 0.026 eV. The potential stays below this over the first $0.026^{3/4}\approx6\%$ of the vacuum gap and the first $0.026^{2/3}\approx9\%$ of the medium, so the profiles near the cathode are not reliable there. The currents change too: at 1 V and 300 K, with an ample supply of electrons, thermal emission speeds in the vacuum gap and diffusion from the contacts in the medium can each roughly double the current. The worked values therefore describe cold electrons and are not predictions for a real 1 V device. The correction shrinks as $V$ grows, but it is larger for a heated cathode, which a vacuum gap normally needs: thermionic emission of 20 A/cm$^2$ at 300 K would require a work function near 0.3 eV. At 1000 K and 1 V the vacuum current is 2.6 to 5.9 times $J_{\rm CL}$ as the emission rises from 8 to $10^6$ times $J_{\rm CL}$. At 1000 K and 100 V the excess is about 10\%. Different electrode work functions also shift the effective voltage. An upward shift of 0.3 V on 1 V raises the vacuum current by a factor $1.3^{3/2}\approx1.5$, whereas at 100 V the same shift changes it by less than 1\%.

The values used here are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
TESTS
largest relative error, two laws: 2.1e-05
largest relative error, friction: 1.9e-05
sheet current / formula, free flight: 0.9997
sheet current / formula, friction: 1.0004
free-flight J / limit, cathode field 0.3, 0.6 V/L: 0.879, 0.584
drift J / limit, cathode field 0.3, 0.6 V/L: 0.893, 0.605
INPUTS
anode potential: 1.0 V;  gap: 100000 angstrom
medium: kappa = 10, m = 1, tau = 1000 fs
1 hartree = 27.21139 eV;  1 bohr = 0.529177 angstrom
atomic unit of time = 0.0241888 fs
V = 0.036749 a.u.;  L = 188972.6 a.u.;  tau = 41341.4 a.u.
thermal energy at 300 K: 0.0259 eV
VACUUM DIODE, FREE FLIGHT
anode speed: 5.9310 angstrom/fs
transit time: 5.0582e+04 fs
stored charge: 7.3685e-08 e/angstrom^2
J: 1.4567e+03 e/(angstrom^2 s) = 2.3340 A/cm^2
MEDIUM, DRIFT LAW
mobility: 1.7588e+04 angstrom^2/(V fs)
transit time: 7.5808e+05 fs
stored charge: 8.2895e-07 e/angstrom^2
J: 1.0935e+03 e/(angstrom^2 s) = 1.7520 A/cm^2
J medium / J vacuum: 0.7506
DOUBLING V OR L (factor on J)
free flight: 2.8284, 0.2500
drift: 4.0000, 0.1250
CROSSOVER IN THE MEDIUM
tau sqrt(V/m)/L at crossing: 0.5587
crossing gap: 7506.4 angstrom
there: T/tau = 6.190, J / either law = 0.6532
gap 1000 angstrom: T/tau = 0.5372
  J = 1.3834e+08 e/(angstrom^2 s)
  J/J_CL = 0.9497, J/J_MG = 0.1265
  voltage exponent = 1.5263, anode kinetic energy = 0.8148 eV
gap 10000 angstrom: T/tau = 9.687
  J = 8.2185e+05 e/(angstrom^2 s)
  J/J_CL = 0.5642, J/J_MG = 0.7516
  voltage exponent = 1.7876, anode kinetic energy = 0.1468 eV
gap 100000 angstrom: T/tau = 760.6
  J = 1.0892e+03 e/(angstrom^2 s)
  J/J_CL = 0.0748, J/J_MG = 0.9961
  voltage exponent = 1.9961, anode kinetic energy = 0.001971 eV
\end{verbatim}
